# Equilibrium charge transfer across a modulation-doped heterojunction: a numerical check

```python
"""
Equilibrium electron transfer across a modulation-doped heterojunction.
Result under test (T -> 0, one subband, hard wall at the interface):
  OFFSET - DEPTH = E0(n) + pi hbar^2 n/m + e^2 (n+NA2) d/eps_b
                   + e^2 (n+NA2)^2 / (2 eps_b ND)
n: channel electrons per area; NA2: fixed acceptor charge per area;
d: undoped spacer; ND: net donor density; DEPTH: donor binding energy;
OFFSET: conduction-band step; E0: variational ground-subband energy with
psi = sqrt(b^3/2) z exp(-b z/2). Energies start at the channel band edge
at the interface. Internal units: eV and nm.
Material parameters are rough values in the AlGaAs/GaAs regime.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import expit

C = sc.e / sc.epsilon_0 * 1e9                    # e^2/eps0, eV nm
HB = sc.hbar**2 / sc.m_e / sc.e * 1e18           # hbar^2/m_e, eV nm^2
KB = sc.k / sc.e                                 # eV/K
MW, MB = 0.067, 0.092                            # channel, barrier mass
EW, EB = 12.9, 12.2                              # relative permittivities
OFFSET, DEPTH = 0.25, 0.06                       # eV
ND, NA2, SPACER = 1e-3, 5e-4, 15.0               # nm^-3, nm^-2, nm
GAP, BULK_P, SURFACE = 1.4, 1.4, 0.8             # eV, rough values


def inverse_length(n):
    return (12 * MW * C / (EW * HB) * (NA2 + 11 * n / 32)) ** (1 / 3)


def terms(n, d=SPACER):
    b = inverse_length(n)
    e0 = 3 * HB * b**2 / (8 * MW) + 33 * C * n / (32 * EW * b)
    fill = np.pi * HB * n / MW
    spacer = C * (n + NA2) * d / EB
    depletion = C * (n + NA2)**2 / (2 * EB * ND)
    return np.array([e0, fill, spacer, depletion])


def transferred(d=SPACER, depth=DEPTH, shift=lambda n: 0.0):
    return brentq(lambda n: OFFSET - depth - terms(n, d).sum() - shift(n),
                  1e-9, 0.05, xtol=1e-13)


def total_energy(n, b, d):
    """Energy per area from the fields and the trial function itself."""
    z = np.linspace(0, 40, 4001) / b
    psi = np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2)
    slope = np.gradient(psi, z, edge_order=2)
    kinetic = HB / (2 * MW) * trapezoid(slope**2, z)
    beyond = n * (1 - cumulative_trapezoid(psi**2, z, initial=0))
    channel_field = C / (2 * EW) * trapezoid((NA2 + beyond)**2 - NA2**2, z)
    sheet = n + NA2
    x = np.linspace(0, sheet / ND, 2001)
    barrier_field = C / (2 * EB) * (sheet**2 * d
                                    + trapezoid((sheet - ND * x)**2, x))
    return (n * kinetic + np.pi * HB * n**2 / (2 * MW) + channel_field
            + barrier_field - n * (OFFSET - DEPTH))


def free_density(u, temp):
    """Barrier electrons at band edge u above the Fermi level."""
    kt = KB * temp
    nc = 2 * (MB * kt / (2 * np.pi * HB))**1.5
    boltz = np.exp(-u / kt)
    return nc * boltz / (1 + 0.27 * boltz)       # mild-degeneracy fit


def donor_charge(u, temp):
    ionized = expit((u - DEPTH) / (KB * temp) - np.log(2))
    return ND * ionized - free_density(u, temp)


def donor_edge(sheet, temp):
    """Band edge above Fermi level where the doped layer meets the spacer."""
    bulk = brentq(donor_charge, -0.1, 0.3, args=(temp,))
    u = np.linspace(bulk, bulk + 0.4, 20001)
    area = cumulative_trapezoid(donor_charge(u, temp), u, initial=0)
    return np.interp(C * sheet**2 / (2 * EB), area, u), bulk


def channel(n, temp, leak, h, rho=None):
    """Self-consistent Hartree subbands; leak = barrier length kept."""
    wall = leak + h / 2 if leak else 0.0
    z = -wall + h * np.arange(1, int((150 + wall) / h) + 1)
    in_well = np.clip(z / h, 0, 1)
    inv_eps = in_well / EW + (1 - in_well) / EB
    mass = np.append(in_well * MW + (1 - in_well) * MB, MW)
    hop = HB / (2 * mass * h**2)
    states = 4 if temp < 10 else 24
    kt, dos = KB * temp, MW / (np.pi * HB)
    if rho is None:
        rho = np.maximum(z, 0)**2 * np.exp(-0.3 * z)
    rho = rho * n / (rho.sum() * h)
    for _ in range(800):
        beyond = np.cumsum(rho[::-1])[::-1] * h
        field = C * (NA2 + beyond)
        drop = np.sum(h * (1 - in_well) * field) / EB
        pot = np.cumsum(h * field * inv_eps) - drop + OFFSET * (z < 0)
        levels, vec = eigh_tridiagonal(hop[:-1] + hop[1:] + pot, -hop[1:-1],
                                       select='i',
                                       select_range=(0, states - 1))

        def occupation(ef):
            return dos * kt * np.logaddexp(0, (ef - levels) / kt)
        ef = brentq(lambda e: occupation(e).sum() - n,
                    levels[0] - 1, levels[0] + 1, xtol=1e-12)
        new = (vec**2) @ occupation(ef) / h
        error = np.abs(new - rho).sum() * h / n
        if error < 1e-5:
            break
        rho = rho + 0.2 * (new - rho)
    assert error < 1e-5, "Hartree iteration did not converge"
    mutual = np.sum(rho * h * np.cumsum(h * C * beyond * inv_eps)) / n
    drop += (SPACER - wall) * C * (NA2 + n) / EB
    return dict(levels=levels, ef=ef, drop=drop, rho=rho, mutual=mutual,
                share=occupation(ef)[0] / n)


def numeric_density(temp, leak, h):
    last = {"rho": None}

    def mismatch(n):
        r = channel(n, temp, leak, h, last["rho"])
        last["rho"] = r["rho"]
        return OFFSET - r["drop"] - r["ef"] - donor_edge(n + NA2, temp)[0]
    n = brentq(mismatch, 1e-3, 6e-3, xtol=1e-6)
    return n, channel(n, temp, leak, h, last["rho"])


def form_factor(x):
    return (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)


def exchange(n):
    """Exchange self-energy at the Fermi wave number, finite thickness."""
    kf, b = np.sqrt(2 * np.pi * n), inverse_length(n)
    value = quad(lambda q: np.arccos(q / (2 * kf)) * form_factor(q / b),
                 0, 2 * kf)[0]
    return -C / (4 * np.pi * EW) * value / np.pi


# Formula result
ns = transferred()
b = inverse_length(ns)
e0, fill, v_spacer, v_dep = terms(ns)
sheet = ns + NA2
kin = HB * b**2 / (8 * MW)
v_acc = 3 * C * NA2 / (EW * b)
v_self = 33 * C * ns / (16 * EW * b)

# Trial-function averages from their definitions
z = np.linspace(0, 40, 8001) / b
psi = np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2)
dpsi = np.gradient(psi, z, edge_order=2)
ddpsi = np.gradient(dpsi, z, edge_order=2)
tail = 1 - cumulative_trapezoid(psi**2, z, initial=0)
hartree = C * ns / EW * cumulative_trapezoid(tail, z, initial=0)
assert abs(trapezoid(z * psi**2, z) * b / 3 - 1) < 1e-4
assert abs(HB / (2 * MW) * trapezoid(dpsi**2, z) / kin - 1) < 1e-3
assert abs(trapezoid(hartree * psi**2, z) / v_self - 1) < 1e-3
assert abs((kin + v_acc + v_self) / e0 - 1) < 1e-10

# Filling energy against an explicit count of plane waves in a square box
box = 8000.0
radius = np.sqrt(2 * MW * fill / HB) * box / (2 * np.pi)
k = np.arange(-int(radius) - 1, int(radius) + 2)
count = 2 * np.sum(k[:, None]**2 + k[None, :]**2 <= radius**2)
assert abs(count / box**2 / ns - 1) < 2e-3

# Balance against joint minimization of the total energy
best = minimize(lambda p: total_energy(np.exp(p[0]), np.exp(p[1]), SPACER),
                np.log([0.8 * ns, 1.2 * b]), method="Nelder-Mead",
                options=dict(xatol=1e-7, fatol=1e-15, maxiter=600))
n_min, b_min = np.exp(best.x)
assert abs(n_min / ns - 1) < 1e-3 and abs(b_min / b - 1) < 1e-3

# Largest spacer: a small transfer must gain energy below it, cost above it
start = terms(0.0, 0.0)
d_max = (OFFSET - DEPTH - start.sum()) * EB / (C * NA2)
b0 = inverse_length(0.0)
for factor, sign in ((0.97, -1), (1.03, 1)):
    gain = (total_energy(1e-6, b0, factor * d_max)
            - total_energy(0.0, b0, factor * d_max))
    assert sign * gain > 0

# Donor depletion against finite-temperature occupation statistics
for temp in (4.0, 20.0):
    excess = donor_edge(sheet, temp)[0] - DEPTH - v_dep
    assert abs(excess - KB * temp * np.log(2)) < 0.1 * KB * temp

# Trial subband against the self-consistent Hartree solution
ref = channel(ns, 4.0, 0.0, 0.25)
e_trial = kin + v_acc + v_self / 2
e_ref = ref["levels"][0] + (ref["ef"] - ref["levels"][0]) * 0 \
    - ref["mutual"] / 2
assert 0 < e_trial / e_ref - 1 < 0.07
assert abs(e0 / ref["levels"][0] - 1) < 0.08
assert ref["levels"][1] > ref["ef"]              # one filled subband

# Whole junction solved numerically
n_hard, _ = numeric_density(4.0, 0.0, 0.25)
n_leak, cold = numeric_density(4.0, 8.0, 0.5)
n_130, warm = numeric_density(130.0, 8.0, 0.5)
n_300, hot = numeric_density(300.0, 8.0, 0.5)
assert abs(n_hard / ns - 1) < 0.04
assert n_leak > n_hard                           # penetration adds charge
bulk_300 = donor_edge(n_300 + NA2, 300.0)[1]

# Exchange: check the form factor by a double integral at q = b
t = np.linspace(0, 30, 1501)
w = 0.5 * t**2 * np.exp(-t) * (t[1] - t[0])
double = w @ np.exp(-np.abs(t[:, None] - t[None, :])) @ w
assert abs(double / form_factor(1.0) - 1) < 1e-3
n_x = transferred(shift=exchange)

# Acceptor density that gives the assumed fixed charge
bend = BULK_P + e0 + fill
acceptor = C * NA2**2 / (2 * EW * (bend - 3 * C * ns / (EW * b)))
width_p = NA2 / acceptor


def channel_slope(s):
    q = np.exp(-b * s) * (1 + b * s + (b * s)**2 / 2)
    return C / EW * (NA2 - acceptor * s + ns * q)


bend_num = quad(channel_slope, 0, 150)[0] + quad(channel_slope, 150,
                                                 width_p)[0]
assert abs(bend_num / bend - 1) < 1e-6

# Small corrections to the channel energy
t2 = (HB / (2 * MW))**2 * trapezoid(ddpsi**2, z)
nonpar = -(t2 + 2 * kin * fill + fill**2) / GAP
image = C / (16 * np.pi * EW) * (EW - EB) / (EW + EB) * b / 2
curve = -C * acceptor * trapezoid(z**2 * psi**2, z) / (2 * EW)
deeper = transferred(depth=DEPTH + 0.01) - ns
surface_width = np.sqrt(2 * EB * (SURFACE - DEPTH) / (C * ND))

S = 1e14                                         # nm^-2 to cm^-2
print(f"Masses channel, barrier: {MW}, {MB} m_e")
print(f"Relative permittivities channel, barrier: {EW}, {EB}")
print(f"Band offset, donor depth: {OFFSET}, {DEPTH} eV")
print(f"Donor density: {ND*1e21:.2e} cm^-3; spacer: {SPACER} nm")
print(f"Fixed acceptor charge: {NA2*S:.2e} cm^-2")
print(f"Transferred density, formula: {ns*S:.4e} cm^-2 = {ns*1e18:.4e} m^-2")
print(f"Transferred density, energy minimum: {n_min*S:.4e} cm^-2")
print(f"Inverse length b: {b:.4f} nm^-1; mean distance 3/b: {3/b:.2f} nm")
print(f"Subband kinetic energy: {kin*1e3:.2f} meV")
print(f"Subband acceptor-field energy: {v_acc*1e3:.2f} meV")
print(f"Subband electron-field energy: {v_self*1e3:.2f} meV")
print(f"Ground-subband energy E0: {e0*1e3:.2f} meV")
print(f"Filling energy EF-E0: {fill*1e3:.2f} meV")
print(f"Spacer energy: {v_spacer*1e3:.2f} meV")
print(f"Donor depletion energy: {v_dep*1e3:.2f} meV")
print(f"Sum of four terms: {terms(ns).sum()*1e3:.2f} meV")
print(f"Spacer field: {C*sheet/EB*10:.4f} MV/cm")
print(f"Donor depletion width: {sheet/ND:.2f} nm")
print(f"Largest spacer with transfer: {d_max:.1f} nm")
for d in (20.0, 30.0, 40.0):
    print(f"Density for spacer {d:.0f} nm: {transferred(d)*S:.3e} cm^-2")
print(f"Hartree E0 at same density: {ref['levels'][0]*1e3:.2f} meV")
print(f"Hartree E1, EF: {ref['levels'][1]*1e3:.2f}, {ref['ef']*1e3:.2f} meV")
print(f"Energy per electron without filling, trial: {e_trial*1e3:.2f} meV")
print(f"Energy per electron without filling, Hartree: {e_ref*1e3:.2f} meV")
print(f"Numerical density, hard wall, 4 K: {n_hard*S:.3e} cm^-2")
print(f"Numerical density, finite barrier, 4 K: {n_leak*S:.3e} cm^-2")
print(f"Finite-barrier E0 at 4 K: {cold['levels'][0]*1e3:.2f} meV")
print(f"Numerical density, finite barrier, 130 K: {n_130*S:.3e} cm^-2")
print(f"Numerical density, finite barrier, 300 K: {n_300*S:.3e} cm^-2")
print(f"Ground-subband share at 130, 300 K: "
      f"{warm['share']:.3f}, {hot['share']:.3f}")
print(f"Free electrons in neutral barrier, 300 K: "
      f"{free_density(bulk_300, 300.0)*1e21:.2e} cm^-3")
print(f"Exchange energy at EF: {exchange(ns)*1e3:.2f} meV")
print(f"Density with exchange: {n_x*S:.3e} cm^-2")
print(f"Nonparabolicity estimate (gap {GAP} eV): {nonpar*1e3:.2f} meV")
print(f"Image-potential estimate: {image*1e3:.3f} meV")
print(f"Acceptor-curvature correction: {curve*1e3:.4f} meV")
print(f"Density change per 10 meV deeper donor: {deeper*S:.2e} cm^-2")
print(f"Bulk channel-layer edge above EF: {BULK_P} eV")
print(f"Implied acceptor density: {acceptor*1e21:.2e} cm^-3")
print(f"Acceptor depletion width: {width_p/1e3:.2f} um")
print(f"Surface depletion width (barrier {SURFACE} eV): "
      f"{surface_width:.1f} nm")
print(f"Minimum doped thickness: {surface_width+sheet/ND:.1f} nm")
print("success")
```

It prints:

```
Masses channel, barrier: 0.067, 0.092 m_e
Relative permittivities channel, barrier: 12.9, 12.2
Band offset, donor depth: 0.25, 0.06 eV
Donor density: 1.00e+18 cm^-3; spacer: 15.0 nm
Fixed acceptor charge: 5.00e+10 cm^-2
Transferred density, formula: 4.0579e+11 cm^-2 = 4.0579e+15 m^-2
Transferred density, energy minimum: 4.0579e+11 cm^-2
Inverse length b: 0.3038 nm^-1; mean distance 3/b: 9.87 nm
Subband kinetic energy: 13.12 meV
Subband acceptor-field energy: 6.93 meV
Subband electron-field energy: 38.64 meV
Ground-subband energy E0: 58.69 meV
Filling energy EF-E0: 14.50 meV
Spacer energy: 101.41 meV
Donor depletion energy: 15.41 meV
Sum of four terms: 190.00 meV
Spacer field: 0.0676 MV/cm
Donor depletion width: 4.56 nm
Largest spacer with transfer: 234.1 nm
Density for spacer 20 nm: 3.354e+11 cm^-2
Density for spacer 30 nm: 2.436e+11 cm^-2
Density for spacer 40 nm: 1.869e+11 cm^-2
Hartree E0 at same density: 57.65 meV
Hartree E1, EF: 75.82, 72.15 meV
Energy per electron without filling, trial: 39.37 meV
Energy per electron without filling, Hartree: 38.50 meV
Numerical density, hard wall, 4 K: 4.077e+11 cm^-2
Numerical density, finite barrier, 4 K: 4.384e+11 cm^-2
Finite-barrier E0 at 4 K: 47.83 meV
Numerical density, finite barrier, 130 K: 4.410e+11 cm^-2
Numerical density, finite barrier, 300 K: 4.839e+11 cm^-2
Ground-subband share at 130, 300 K: 0.788, 0.574
Free electrons in neutral barrier, 300 K: 1.64e+17 cm^-3
Exchange energy at EF: -6.75 meV
Density with exchange: 4.225e+11 cm^-2
Nonparabolicity estimate (gap 1.4 eV): -1.04 meV
Image-potential estimate: 0.118 meV
Acceptor-curvature correction: -0.0113 meV
Density change per 10 meV deeper donor: -2.45e+10 cm^-2
Bulk channel-layer edge above EF: 1.4 eV
Implied acceptor density: 1.24e+14 cm^-3
Acceptor depletion width: 4.04 um
Surface depletion width (barrier 0.8 eV): 31.6 nm
Minimum doped thickness: 36.1 nm
success
```
